\section*{Lateral Displacement of a Totally Reflected Neutron Beam}

\section*{The problem}

A neutron beam in vacuum strikes the flat surface of a solid at a grazing angle $\theta$ small enough for total reflection. The wave enters the solid to a small depth before it returns, and the reflected beam leaves from a point displaced from the point of arrival. The displacement along the surface, called the Goos--H\"anchen displacement, is to be found from the phase of the reflected wave.

The surface is the plane $z=0$, with $z$ pointing into the solid, and the beam travels in the $xz$ plane towards positive $x$. The time factor is $e^{-i\omega t}$. With $k=2\pi/\lambda$, the wavenumbers along and normal to the surface are
\begin{equation}
k_x=k\cos\theta,\qquad k_z=k\sin\theta .
\end{equation}
The solid is thick, uniform, non-magnetic and non-absorbing, and its surface is sharp. Part (g) relaxes these assumptions, except that the solid remains non-magnetic.

The example is a copper mirror in a beam of cold neutrons with $\lambda=0.5$ nm and $\theta=0.35^\circ$. The scattering length density of copper is taken as $\rho=6.5\times10^{-4}$ nm$^{-2}$, a rough typical value. Then $k=12.566$ nm$^{-1}$ and $k_z=0.07676$ nm$^{-1}$.

\section*{(a) The reflected wave}

\textbf{Question.} Find the potential that the solid presents to the neutron, the condition for total reflection, and the amplitude and phase of the reflected wave.

\textbf{Solution.} A nucleus with bound scattering length $b$ is represented by the pseudopotential $(2\pi\hbar^2b/m)\,\delta(\mathbf r-\mathbf R)$, whose strength is set so that the first Born approximation gives the scattering amplitude $-b$. Near grazing incidence the wave varies slowly along $z$ on the atomic scale. Along $x$ it does not, so Bragg scattering must also be excluded. Here $\lambda=0.5$ nm exceeds the cutoff of copper, $2d_{111}=0.417$ nm, and the lattice changes the effective potential by only a few parts in $10^5$; close to the cutoff the change can reach several per cent. A smooth surface then responds through its mean potential. With $N$ nuclei per volume and $\rho=Nb$,
\begin{equation}
V=\frac{2\pi\hbar^2\rho}{m}.
\end{equation}
This potential does not depend on $x$, so $k_x$ is conserved. Writing the wave as $e^{ik_xx}\psi(z)$ in the Schr\"odinger equation gives
\begin{equation}
\psi''=-k_z^2\psi\quad(z<0),\qquad
\psi''=\left(\frac{2mV}{\hbar^2}-k_z^2\right)\psi\quad(z>0).
\end{equation}
Define $k_c^2=2mV/\hbar^2=4\pi\rho$. If $k_z<k_c$, the bracket is positive and equals $\kappa^2$, where
\begin{equation}
\kappa=\sqrt{k_c^2-k_z^2}.
\end{equation}
The solution inside must not grow with depth, so it is $te^{-\kappa z}$. It carries no current along $z$, and reflection is total. The critical angle follows from $\sin\theta_c=k_c/k$.

Outside, $\psi=e^{ik_zz}+re^{-ik_zz}$. Continuity of $\psi$ and $\psi'$ at $z=0$ requires
\begin{equation}
1+r=t,\qquad ik_z(1-r)=-\kappa t .
\end{equation}
Eliminating $t$ gives $ik_z+\kappa=r(ik_z-\kappa)$. Solving for $r$ and multiplying numerator and denominator by $-i$,
\begin{equation}
r=\frac{k_z-i\kappa}{k_z+i\kappa}.
\end{equation}
The numerator is the complex conjugate of the denominator, so $|r|=1$ and $r=e^{i\phi}$ with
\begin{equation}
\phi=-2\arctan\frac{\kappa}{k_z}.
\end{equation}

For copper $k_c=\sqrt{4\pi\rho}=0.09038$ nm$^{-1}$ and $\theta_c=0.412^\circ$, so the beam is totally reflected. The decay constant is $\kappa=0.04770$ nm$^{-1}$. The amplitude falls by a factor $e$ in $1/\kappa=20.96$ nm, and the density $|\psi|^2$ in half that depth, 10.48 nm. The phase is $-2\arctan(0.04770/0.07676)=-1.112$ rad.

\section*{(b) From phase to displacement}

\textbf{Question.} A single plane wave has no position. Build a beam from plane waves of one energy and express the displacement of its centre through $\phi$.

\textbf{Solution.} On the surface let the incident beam be
\begin{equation}
\psi_i(x)=\int A(k_x)e^{ik_xx}\,dk_x ,
\end{equation}
with $A$ real, smooth and zero outside a range in which every component is totally reflected. All components have the same $k$, so $k_z=\sqrt{k^2-k_x^2}$ varies with $k_x$. Each component acquires its own phase, and the reflected beam is
\begin{equation}
\psi_r(x)=\int B(k_x)e^{ik_xx}\,dk_x,\qquad B=Ae^{i\phi}.
\end{equation}
To find its centroid, use $xe^{ik_xx}=-i\,\partial e^{ik_xx}/\partial k_x$ and integrate by parts. The boundary terms vanish with $A$, so $x\psi_r$ has the spectrum $i\,dB/dk_x$. Parseval's theorem then gives
\begin{equation}
\langle x\rangle_r=\frac{\int B^*\,i\,(dB/dk_x)\,dk_x}{\int|B|^2dk_x}
=\frac{\int\left(iA\,dA/dk_x-A^2\,d\phi/dk_x\right)dk_x}{\int A^2dk_x}.
\end{equation}
The first term is $\frac{i}{2}\,d(A^2)/dk_x$ and integrates to zero. For the incident beam $\phi=0$, and the same formula puts its centroid at $x=0$. The displacement is therefore
\begin{equation}
\langle x\rangle_r=-\left\langle\frac{d\phi}{dk_x}\right\rangle ,
\label{eq:mean}
\end{equation}
averaged with weight $A^2$. If the derivative hardly changes across the spectrum, the displacement is
\begin{equation}
\Delta=-\left.\frac{d\phi}{dk_x}\right|_{k}.
\end{equation}

The same displacement is seen away from the surface. On the plane $z=-h$ each reflected component has the additional phase $k_zh$. Since $dk_z/dk_x=-k_x/k_z$ at fixed $k$, this adds the average of $hk_x/k_z=h\cot\theta$ to the centroid. That is the centroid an ideal mirror at $z=0$ would give for the same beam, and the displacement is added to it. The average need not equal $h\cot\theta$ of the central ray: for the beam of part (g) the two differ by about 0.17 mm along $x$ after 1 m of path, far more than $\Delta$.

\section*{(c) The displacement}

\textbf{Question.} Evaluate $\Delta$. At what depth would an ordinary mirror have to lie to displace a ray by the same amount?

\textbf{Solution.} Put $u=\kappa/k_z$. From $\kappa^2=k_c^2-k_z^2$ follows $d\kappa/dk_z=-k_z/\kappa$, so
\begin{equation}
\frac{du}{dk_z}=-\frac1\kappa-\frac{\kappa}{k_z^2}
=-\frac{k_z^2+\kappa^2}{\kappa k_z^2}=-\frac{k_c^2}{\kappa k_z^2}.
\end{equation}
Also $1+u^2=k_c^2/k_z^2$. Hence
\begin{equation}
\frac{d\phi}{dk_z}=-\frac{2}{1+u^2}\frac{du}{dk_z}
=2\,\frac{k_z^2}{k_c^2}\,\frac{k_c^2}{\kappa k_z^2}=\frac2\kappa .
\end{equation}
The chain rule at fixed $k$ supplies the factor $-k_x/k_z$, and its sign cancels the minus sign in the definition of $\Delta$:
\begin{equation}
\boxed{\Delta=\frac{2}{\kappa}\,\frac{k_x}{k_z}=\frac2\kappa\cot\theta .}
\label{eq:result}
\end{equation}
The displacement is forward and equals twice the amplitude decay length times the cotangent of the grazing angle.

A ray that continued straight to a mirror at depth $d$ and back would advance by $d\cot\theta$ on each leg, $2d\cot\theta$ in all. The equivalent mirror lies at $d=1/\kappa$. This is a geometrical equivalent, since the wave inside the solid does not follow such a ray.

For copper, $\cot\theta=163.7$ and
\begin{equation}
\Delta=2\times20.96\ \text{nm}\times163.7=6.86\times10^3\ \text{nm}=6.86\ \mu\text{m}.
\end{equation}
The distance between the displaced ray and the undisplaced one, measured across the beam, is $\Delta\sin\theta=(2/\kappa)\cos\theta=41.9$ nm. The small angle turns a shift of tens of nanometres across the beam into micrometres along the surface.

\section*{(d) Dependence on angle}

\textbf{Question.} How does $\Delta$ behave towards $\theta=0$ and $\theta=\theta_c$, and where is it smallest? What happens above $\theta_c$?

\textbf{Solution.} As $\theta\to0$, $\kappa\to k_c$ and $\Delta\to2/(k_c\theta)$. The displacement along the surface diverges, but the distance across the beam tends to $2/k_c=22.1$ nm. The divergence is thus one of projection.

As $\theta\to\theta_c$, the decay length itself diverges. For small angles
\begin{equation}
\kappa^2=k^2(\sin^2\theta_c-\sin^2\theta)\simeq2k^2\theta_c(\theta_c-\theta),
\end{equation}
so $\Delta$ grows as $(\theta_c-\theta)^{-1/2}$. A real beam shows neither infinity: it has a finite angular width, and close to either limit the derivative of the phase is no longer nearly constant across it. Equation (\ref{eq:result}) then fails for the beam as a whole. If part of the spectrum passes $\theta_c$, $|r|$ also varies, and the average (\ref{eq:mean}) no longer applies as it stands.

Between the limits there is a minimum. At small angles $k_x\simeq k$, and $\Delta\simeq2k/(k_z\kappa)$ is smallest when
\begin{equation}
k_z^2\kappa^2=k_z^2(k_c^2-k_z^2)
\end{equation}
is largest. This is a parabola in $k_z^2$ with its maximum $k_c^4/4$ at $k_z^2=k_c^2/2$. Therefore
\begin{equation}
\Delta_{\min}\simeq\frac{4k}{k_c^2}=\frac{4(2\pi/\lambda)}{4\pi\rho}=\frac{2}{\lambda\rho},
\qquad\theta\simeq\frac{\theta_c}{\sqrt2}.
\end{equation}
For copper this gives 6.15 $\mu$m at $0.291^\circ$. At fixed wavelength, equation (\ref{eq:result}) gives 13.1, 7.25, 6.86 and 13.2 $\mu$m at $0.10^\circ$, $0.20^\circ$, $0.35^\circ$ and $0.40^\circ$.

Above $\theta_c$ the wave inside propagates with the real wavenumber $k_z'=\sqrt{k_z^2-k_c^2}$. Replacing $-\kappa$ by $ik_z'$ in the matching conditions gives $r=(k_z-k_z')/(k_z+k_z')$, which is real and positive. The phase is zero at every such angle, so $B=rA$ is real and the centroid integral of part (b) vanishes. In this model a beam with real $A$ whose spectrum lies wholly above $\theta_c$ has no displacement on the surface itself. Since $r$ falls with angle, however, reflection reweights the spectrum and tilts the mean direction, so away from the surface the centroid departs from that of an ideal mirror in proportion to the distance. For the Gaussian beam of part (g) at $0.45^\circ$ this amounts to about 3 $\mu$m across the beam per metre of path.

\section*{(e) The delay}

\textbf{Question.} Find the time by which reflection delays the motion of a pulse normal to the surface, and compare the distance travelled along the surface in that time with $\Delta$.

\textbf{Solution.} Take a packet with a spread of energies at fixed $k_x$. At $z=0$ its reflected components have the phase $\phi-Et/\hbar$. The peak occurs where this phase is stationary in $E$, while the incident peak arrives at $t=0$. Only the normal energy $E_z=\hbar^2k_z^2/2m$ varies, and $dE_z=(\hbar^2k_z/m)\,dk_z$, so the delay is
\begin{equation}
\tau=\hbar\frac{d\phi}{dE_z}=\frac{m}{\hbar k_z}\frac{d\phi}{dk_z}=\frac{2m}{\hbar\kappa k_z}.
\end{equation}
With the speed $v_x=\hbar k_x/m$ along the surface,
\begin{equation}
v_x\tau=\frac{2k_x}{\kappa k_z}=\Delta .
\end{equation}
The derivative here is taken at fixed $k_x$, whereas part (b) held $k$ fixed. The two agree because $\phi$ depends on $k_z$ alone. For copper $\tau=8.675$ ns and $v_x=791.2$ m/s, whose product is again 6.86 $\mu$m. This is the delay in crossing a plane parallel to the surface: the reflected packet lags by $2/\kappa$ along $z$ and not at all along $x$. Along the reflected beam the lag is only $(2/\kappa)\sin\theta=0.26$ nm, so a detector set across the beam would record a delay of about 0.3 ps.

\section*{(f) Where the neutrons spend the delay}

\textbf{Question.} Is the displacement due to the evanescent wave alone? Use the answer to estimate the loss caused by weak absorption.

\textbf{Solution.} Let the incident wave have unit density. Without delay or interference, the density in front of the surface would be 2, one unit for each beam, and that in the solid would be zero. The excess number of neutrons per surface area, divided by the arriving flux $\hbar k_z/m$, is a mean extra time. Multiplication by $v_x$ turns an excess $n$ into a distance $nk_x/k_z$.

Inside, $t=1+r=2k_z/(k_z+i\kappa)$, so $|t|^2=4k_z^2/k_c^2$ and
\begin{equation}
n_{\rm in}=|t|^2\int_0^\infty e^{-2\kappa z}dz=\frac{2k_z^2}{\kappa k_c^2},
\qquad
\Delta_{\rm in}=n_{\rm in}\frac{k_x}{k_z}=\Delta\,\frac{k_z^2}{k_c^2}.
\end{equation}

In front, the density is $2+2\,\mathrm{Re}(re^{-2ik_zz})$, and the second term describes interference fringes. In a real beam they fade smoothly where the incident and reflected beams cease to overlap. Let $g(z)$ describe this fading over a length $W\gg1/k_z$, with $g(0)\simeq1$ and a slope of order $1/W$ or less. Integration by parts gives
\begin{equation}
\int_{-\infty}^0e^{-2ik_zz}g\,dz=\frac{i}{2k_z}+\text{terms that vanish as }W\to\infty .
\end{equation}
Since $r=(k_z-i\kappa)^2/k_c^2$, its imaginary part is $-2k_z\kappa/k_c^2$. Hence
\begin{equation}
n_{\rm fr}=2\,\mathrm{Re}\frac{ir}{2k_z}=-\frac{\mathrm{Im}\,r}{k_z}=\frac{2\kappa}{k_c^2},
\qquad
\Delta_{\rm fr}=n_{\rm fr}\frac{k_x}{k_z}=\Delta\,\frac{\kappa^2}{k_c^2}.
\end{equation}
Because $k_z^2+\kappa^2=k_c^2$, the two parts add up to $\Delta$. For copper the evanescent wave supplies 4.95 $\mu$m and the fringes 1.91 $\mu$m. The evanescent share falls to zero as $\theta\to0$ and approaches one at $\theta_c$.

Only neutrons inside the solid can be absorbed there. If $\sigma$ is the loss cross section per nucleus, the loss rate per area is $N\sigma(\hbar k/m)n_{\rm in}$. Dividing by the arriving flux gives, to first order in $\sigma$,
\begin{equation}
1-|r|^2\simeq N\sigma\,\frac{k}{k_z}\,n_{\rm in}=\frac{N\sigma\,\Delta_{\rm in}}{\cos\theta}.
\end{equation}
Rough values for copper at this wavelength are $N=85$ nm$^{-3}$ and $\sigma=11$ barn $=1.1\times10^{-9}$ nm$^2$, counting absorption and incoherent scattering but not thermal phonon scattering, which adds roughly 0.4 barn at room temperature. The lost fraction is then $9.35\times10^{-8}\times4951=4.6\times10^{-4}$. The estimate fails very close to $\theta_c$, where $n_{\rm in}$ diverges while the true loss stays near 0.03: it is good to 0.2\% at $0.001^\circ$ below $\theta_c$, but about 45\% too high at $10^{-5}$ degree below.

\section*{(g) A real beam and a real film}

\textbf{Question.} How far do the width of the beam and the imperfections of a copper film move the result?

\textbf{Solution.} Consider first a coherent Gaussian beam whose density has an rms length of 100 $\mu$m on the surface, or 0.61 $\mu$m across the beam. Its rms spread in $k_x$ is $1/(2\times10^5\ \text{nm})=5\times10^{-6}$ nm$^{-1}$. Dividing by $k_z$ gives an angular spread of $6.5\times10^{-5}$ rad, or $0.004^\circ$, well below the $0.062^\circ$ that separates the beam from $\theta_c$. Numerical evaluation of the average (\ref{eq:mean}) gives 6.87 $\mu$m, 0.1\% above the value from equation (\ref{eq:result}).

The corrections below were computed one at a time, with the other settings held fixed. For the layered structures the wave was matched at every interface and the phase differentiated numerically; for the spreads, equation (\ref{eq:result}) was averaged over a normal distribution. Changes are relative to 6.86 $\mu$m.
\begin{itemize}
\item A 100 nm copper film on silicon ($\rho=2.1\times10^{-4}$ nm$^{-2}$, rough) lets a fraction $2.5\times10^{-4}$ tunnel into the substrate and changes $\Delta$ by $-0.03$\%.
\item The absorption and incoherent loss of part (f) change $\Delta$ by less than $10^{-4}$\%.
\item A 2 nm oxide ($\rho=5.4\times10^{-4}$ nm$^{-2}$, a rough value for Cu$_2$O) on thick copper changes it by $+1.8$\%, with $z=0$ at the outer oxide surface. CuO, whose scattering length density nearly equals that of copper, would change it by only about $+0.1$\%.
\item An error-function density profile of 1 nm rms width, centred on $z=0$, changes it by $+0.4$\%. The sign depends on the angle: at $0.20^\circ$ the same profile changes the displacement by $-0.4$\%. This describes the mean profile of a rough surface and omits diffuse scattering.
\item An rms angular divergence of $0.01^\circ$ changes the mean by $+0.8$\%, and an rms wavelength spread of 1\% by $+0.1$\%.
\end{itemize}

Errors in the inputs can matter more. At fixed angle and wavelength, $\Delta\propto1/\kappa$ and $d(\kappa^2)=k_c^2\,d\rho/\rho$, so
\begin{equation}
\frac{d\Delta}{\Delta}=-\frac{k_c^2}{2\kappa^2}\frac{d\rho}{\rho}=-1.8\,\frac{d\rho}{\rho}.
\end{equation}
A density 1\% too high thus lowers the predicted displacement by 1.8\%. For small angles $\Delta\propto1/(\theta\sqrt{\theta_c^2-\theta^2})$, and
\begin{equation}
\frac{1}{\Delta}\frac{d\Delta}{d\theta}=-\frac1\theta+\frac{\theta}{\theta_c^2-\theta^2}
\simeq4.5\ \text{per degree}.
\end{equation}
An error of $0.01^\circ$ in the mean angle therefore moves the result by about 4.5\% to first order (equation (\ref{eq:result}) gives $+5.5$\% and $-3.8$\% for the two signs), more than any single imperfection in the list. With the rough density used here, the displacement is best read as about 7 $\mu$m.

The size of the beam is one difficulty in seeing it. With a parallel beam, a slit 0.1 mm wide illuminates $0.1\ \text{mm}/\sin\theta\simeq16$ mm of the surface. Across the beam the 42 nm shift is then about 1/2400 of the slit width, so a direct measurement would have to locate the centre of the beam to a small fraction of its width. The reference is a further difficulty. By part (c), at one angle and wavelength the shift is that of a mirror recessed by $1/\kappa=21$ nm, so the position of the surface must be known to a few nanometres. A tilt of the mirror by $2\times10^{-8}$ rad moves the beam by the same 42 nm at 1 m. Gravity, omitted throughout, makes these neutrons fall 7.8 $\mu$m in 1 m of path, and the fall changes by 0.16 $\mu$m for a 1\% change of wavelength; this adds to the shift if the mirror is horizontal.
